# Resistance minimum of a copper line with dilute magnetic impurities: a numerical check

```python
# Result under test: rho(T) = rho0 + a*T**5 - b*c*ln(T/T0) has one minimum,
# at T_min = (b*c/(5*a))**(1/5).
# rho: resistivity (nOhm m); T: temperature (K); T0 = 1 K;
# a: low-temperature phonon coefficient; b: magnetic coefficient per unit
# atomic fraction; c: atomic fraction of magnetic impurities.
# Material parameters are round model inputs in a rough copper-manganese regime.
import numpy as np
from scipy.constants import e, hbar, k
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta

A = 75.0             # Bloch-Grueneisen strength, nOhm m
theta = 330.0        # Debye temperature, K
b = 100.0            # nOhm m per unit atomic fraction
c = 1.0e-4           # atomic fraction
rho0 = 10.0          # constant resistivity, nOhm m
thickness = 50e-9    # line thickness, m
T_kondo = 0.01       # rough Kondo temperature, K
T_match = 4.0        # temperature at which b is taken as known, K
A_ee = 3.0e-7        # rough electron-electron coefficient, nOhm m/K^2
freeze_per_fraction = 1000.0  # rough freezing temperature / fraction, K
band = 7.0           # electron energy cutoff, eV
resolution = 1.0e-5  # relative resistance resolution


def bloch_integral(upper):
    # The integrand beyond x = 60 is negligible in double precision.
    return quad(lambda x: x**5 / (4 * np.sinh(x / 2)**2),
                0, min(upper, 60.0), epsabs=1e-12, epsrel=1e-12,
                limit=200)[0]


def phonon(T):
    return A * (T / theta)**5 * bloch_integral(theta / T)


def locate_minimum(function):
    found = minimize_scalar(function, bounds=(3.0, 60.0), method="bounded",
                            options={"xatol": 1e-7})
    assert found.success
    return found.x


limit_integral = 120 * zeta(5)
assert abs(bloch_integral(100.0) / limit_integral - 1) < 1e-9
a = limit_integral * A / theta**5
bc = b * c
T_min = (bc / (5 * a))**0.2


def model(T):
    return rho0 + a * T**5 - bc * np.log(T)


# Direct minimization for unrelated coefficient pairs.
for a_test, bc_test in [(2e-9, 1e-2), (1e-8, 1e-3), (5e-10, 5e-2)]:
    direct = locate_minimum(
        lambda T: a_test * T**5 - bc_test * np.log(T))
    assert abs(direct / (bc_test / (5 * a_test))**0.2 - 1) < 1e-5

# The full phonon integral also gives just one turning point.
temperatures = np.geomspace(1.0, 300.0, 400)
full_values = np.array([phonon(T) - bc * np.log(T) for T in temperatures])
signs = np.sign(np.diff(full_values))
assert signs[0] < 0 and signs[-1] > 0
assert np.count_nonzero(np.diff(signs)) == 1
# Reversing the magnetic sign removes the minimum.
reversed_values = np.array([phonon(T) + bc * np.log(T) for T in temperatures])
assert np.all(np.diff(reversed_values) > 0)


# Thermal integral responsible for the logarithm, in variable y = ln(E/2kT).
def thermal_integral(T):
    top = np.log(band * e / (2 * k * T))
    return quad(lambda y: np.tanh(np.exp(y)), -40, top,
                points=[-3, 0, 3], epsabs=1e-11, limit=300)[0]


for T in (5.0, 10.0, 20.0):
    predicted = np.log(2 * np.exp(np.euler_gamma) * band * e
                       / (np.pi * k * T))
    assert abs(thermal_integral(T) - predicted) < 1e-7
log_change = thermal_integral(10.0) - thermal_integral(20.0)

# Curvature, phonon share and height above the minimum.
h = 0.1
curvature = (model(T_min + h) - 2 * model(T_min) + model(T_min - h)) / h**2
assert abs(curvature / (25 * a * T_min**3) - 1) < 1e-3
assert abs(phonon(T_min) / (bc / 5) - 1) < 1e-3
t4 = 4.0 / T_min
rise4 = phonon(4.0) - phonon(T_min) - bc * np.log(t4)
rise_formula = bc / 5 * (t4**5 - 1 - 5 * np.log(t4))
assert abs(rise4 / rise_formula - 1) < 1e-3

# Temperature interval hidden by finite resistance resolution.
delta = resolution * model(T_min)
excess = lambda T: model(T) - model(T_min) - delta
T_left = brentq(excess, 0.5 * T_min, T_min)
T_right = brentq(excess, T_min, 1.5 * T_min)
half_width = (T_right - T_left) / 2
half_estimate = T_min * np.sqrt(2 * delta / (5 * bc))
assert abs(half_width / half_estimate - 1) < 0.1

# Concentration dependence with the full phonon integral.
concentrations = [1e-5, 1e-4, 1e-3]
table = []
for fraction in concentrations:
    formula = (b * fraction / (5 * a))**0.2
    full = locate_minimum(lambda T: phonon(T) - b * fraction * np.log(T))
    assert abs(full / formula - 1) < 0.01
    table.append((fraction, formula, full))
T_full = table[1][2]
assert abs(T_full / T_min - 1) < 1e-4

# Selected changes to the full phonon model, each made separately.
# The higher Kondo logarithms use the weak-coupling 1/ln(T/T_kondo)**2 form
# with its slope matched at T_match; the shift depends on both choices, and
# for manganese (spin about 5/2) this form overstates it.
T_ee = locate_minimum(lambda T: phonon(T) + A_ee * T**2 - bc * np.log(T))
film_log = (e**2 / (2 * np.pi**2 * hbar)
            * (rho0 * 1e-9)**2 / thickness * 1e9)
T_film = locate_minimum(lambda T: phonon(T) - (bc + film_log) * np.log(T))
strength = bc * np.log(T_match / T_kondo)**3 / 2
T_logs = locate_minimum(
    lambda T: phonon(T) + strength / np.log(T / T_kondo)**2)
T_double = locate_minimum(lambda T: 2 * phonon(T) - bc * np.log(T))
assert abs(T_double / T_full - 2**(-0.2)) < 1e-3
shifts = {
    "finite Debye cutoff": T_full / T_min - 1,
    "electron-electron T^2 term": T_ee / T_min - 1,
    "thin-film quantum correction": T_film / T_min - 1,
    "higher Kondo logarithms": T_logs / T_min - 1,
    "doubled phonon term": T_double / T_min - 1,
}
largest = max(shifts, key=lambda name: abs(shifts[name]))
T_freeze = freeze_per_fraction * c
assert max(T_kondo, T_freeze) < T_min / 10
assert T_min < theta / 10
ratio = lambda T: phonon(T) / (a * T**5)
T_five_percent = brentq(lambda T: ratio(T) - 0.95, 15.0, 80.0)

print(f"Input A = {A:.0f} nOhm m")
print(f"Input Debye temperature = {theta:.0f} K")
print(f"Input b = {b:.0f} nOhm m per unit atomic fraction")
print(f"Input impurity content c = {c * 1e6:.0f} ppm (atomic)")
print(f"Input rho0 = {rho0:.1f} nOhm m")
print(f"Input line thickness = {thickness * 1e9:.0f} nm")
print(f"Input rough Kondo temperature = {T_kondo:.2f} K")
print(f"Input slope-matching temperature = {T_match:.1f} K")
print(f"Input rough T^2 coefficient = {A_ee:.1e} nOhm m/K^2")
print(f"Input energy cutoff = {band:.1f} eV")
print(f"Input relative resistance resolution = {resolution:.1e}")
print(f"Limiting phonon integral = {limit_integral:.4f} (no unit)")
print(f"Phonon coefficient a = {a:.4e} nOhm m/K^5")
print(f"Product b c = {bc * 1e3:.3f} pOhm m")
print(f"b c/(5a) = {bc / (5 * a):.4e} K^5")
print(f"T_min from formula = {T_min:.3f} K")
print(f"T_min with full phonon integral = {T_full:.3f} K")
print(f"Thermal integral, 10 K minus 20 K = {log_change:.6f} (no unit)")
print(f"ln 2 for comparison = {np.log(2):.6f} (no unit)")
print(f"Phonon resistivity at T_min = {phonon(T_min) * 1e3:.3f} pOhm m")
print(f"Curvature at T_min = {curvature * 1e3:.4f} pOhm m/K^2")
print(f"Total resistivity at T_min = {model(T_min):.5f} nOhm m")
print(f"Total resistivity at 4 K = {model(4.0):.5f} nOhm m")
print(f"Rise from T_min down to 4 K = {rise4 * 1e3:.3f} pOhm m")
print(f"Relative rise at 4 K = {100 * rise4 / model(T_min):.3f} %")
print(f"Resolvable resistivity change = {delta * 1e3:.4f} pOhm m")
print(f"Half-width hidden by resolution = {half_width:.3f} K")
print(f"Half-width from quadratic estimate = {half_estimate:.3f} K")
for fraction, formula, full in table:
    print(f"c = {fraction * 1e6:.0f} ppm: T_min formula {formula:.3f} K,"
          f" full {full:.3f} K")
print(f"Factor in T_min for tenfold c = {10**0.2:.4f} (no unit)")
print(f"T^5 law is 5 % too high at T = {T_five_percent:.2f} K".replace(
    "5 % too high", f"{100 * (1 / ratio(T_five_percent) - 1):.1f} % too high"))
print(f"Full phonon / T^5 law at 77 K = {ratio(77.0):.4f} (no unit)")
print(f"Full phonon resistivity at 77 K = {phonon(77.0):.3f} nOhm m")
print(f"Full phonon resistivity at 300 K = {phonon(300.0):.3f} nOhm m")
print(f"Thin-film log coefficient = {film_log * 1e3:.4f} pOhm m")
print(f"Rough impurity freezing temperature = {T_freeze:.2f} K")
for name, shift in shifts.items():
    print(f"T_min shift, {name} = {100 * shift:+.4f} %")
print(f"Largest sized shift: {largest}, {100 * shifts[largest]:+.2f} %")
print("verified")
```

Running it gives:

```
Input A = 75 nOhm m
Input Debye temperature = 330 K
Input b = 100 nOhm m per unit atomic fraction
Input impurity content c = 100 ppm (atomic)
Input rho0 = 10.0 nOhm m
Input line thickness = 50 nm
Input rough Kondo temperature = 0.01 K
Input slope-matching temperature = 4.0 K
Input rough T^2 coefficient = 3.0e-07 nOhm m/K^2
Input energy cutoff = 7.0 eV
Input relative resistance resolution = 1.0e-05
Limiting phonon integral = 124.4313 (no unit)
Phonon coefficient a = 2.3846e-09 nOhm m/K^5
Product b c = 10.000 pOhm m
b c/(5a) = 8.3870e+05 K^5
T_min from formula = 15.301 K
T_min with full phonon integral = 15.301 K
Thermal integral, 10 K minus 20 K = 0.693147 (no unit)
ln 2 for comparison = 0.693147 (no unit)
Phonon resistivity at T_min = 2.000 pOhm m
Curvature at T_min = 0.2136 pOhm m/K^2
Total resistivity at T_min = 9.97472 nOhm m
Total resistivity at 4 K = 9.98614 nOhm m
Rise from T_min down to 4 K = 11.419 pOhm m
Relative rise at 4 K = 0.114 %
Resolvable resistivity change = 0.0997 pOhm m
Half-width hidden by resolution = 0.967 K
Half-width from quadratic estimate = 0.967 K
c = 10 ppm: T_min formula 9.654 K, full 9.654 K
c = 100 ppm: T_min formula 15.301 K, full 15.301 K
c = 1000 ppm: T_min formula 24.251 K, full 24.349 K
Factor in T_min for tenfold c = 1.5849 (no unit)
T^5 law is 5.3 % too high at T = 31.58 K
Full phonon / T^5 law at 77 K = 0.2829 (no unit)
Full phonon resistivity at 77 K = 1.826 nOhm m
Full phonon resistivity at 300 K = 15.950 nOhm m
Thin-film log coefficient = 0.0247 pOhm m
Rough impurity freezing temperature = 0.10 K
T_min shift, finite Debye cutoff = +0.0018 %
T_min shift, electron-electron T^2 term = -0.2792 %
T_min shift, thin-film quantum correction = +0.0511 %
T_min shift, higher Kondo logarithms = -10.5955 %
T_min shift, doubled phonon term = -12.9448 %
Largest sized shift: doubled phonon term, -12.94 %
verified
```
